# Weak metal–metal coupling in two- and four-electron three-orbital bridges: test program

```python
"""
Result under test: a bridge M-X-M is described by two metal hybrids a, b
(energy 0) and one bridge orbital x (energy -depth), all orthonormal.
beta < 0 couples x to each metal; t < 0 couples the metals directly.
To first order in t the sum of occupied orbital energies changes by
    two electrons:   2 t w_s        (stabilised)
    four electrons: -2 t w_x        (destabilised)
where w_s and w_x = 1 - w_s are the metal and bridge weights of the lowest
orbital at t = 0. The program also tests what happens with on-site repulsion,
metal-metal overlap, and further orbitals on a chloride bridge.
All energies are in eV.
"""
from itertools import combinations
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy import constants as const

KJ_PER_MOL = const.e * const.N_A / 1000.0
STEP = 1e-4


def bridge_matrix(depth, beta, t):
    """Orbital order: a, x, b."""
    return np.array([[0.0, beta, t], [beta, -depth, beta], [t, beta, 0.0]])


def orbital_sum(h, electrons, overlap=None):
    levels = eigh(h, overlap, eigvals_only=True)
    return 2.0 * levels[:electrons // 2].sum()


def slope(function, step=STEP):
    """Central-difference derivative at zero."""
    return (function(step) - function(-step)) / (2.0 * step)


def weights(depth, beta):
    gap = np.sqrt(depth**2 + 8.0 * beta**2)
    w_s = 0.5 * (1.0 - depth / gap)
    return w_s, 1.0 - w_s, gap


def density(h, electrons):
    """Density matrix for one spin."""
    vectors = eigh(h)[1][:, :electrons // 2]
    return vectors @ vectors.T


def crossing_coupling(depth, beta):
    return 0.5 * (-depth + np.sqrt(depth**2 + 4.0 * beta**2))


def many_electron_energy(h, electrons, repulsion, mean):
    """Exact ground energy with on-site repulsion, mean field subtracted."""
    n = electrons // 2
    strings = list(combinations(range(3), n))
    if n == 1:
        one_spin = h.copy()
    else:
        d = np.eye(3)
        one_spin = np.array([[h[i, k] * d[j, m] + h[j, m] * d[i, k]
                              - h[i, m] * d[j, k] - h[j, k] * d[i, m]
                              for k, m in strings] for i, j in strings])
    occupied = np.array([[float(o in s) for o in range(3)] for s in strings])
    shifted = occupied - mean
    pair_energy = (shifted * repulsion) @ shifted.T
    unit = np.eye(len(strings))
    full = np.kron(one_spin, unit) + np.kron(unit, one_spin)
    full += np.diag(pair_energy.ravel())
    return np.linalg.eigvalsh(full)[0]


def chloride_matrix(depth, bond, angle_deg, t, s_depth=None, s_coupling=0.0):
    """Orbitals a, b, p along M-M, p across M-M, and optionally Cl 3s."""
    half = np.radians(angle_deg) / 2.0
    size = 4 if s_depth is None else 5
    h = np.zeros((size, size))
    h[0, 1] = t
    h[2, 2] = h[3, 3] = -depth
    h[0, 2], h[1, 2] = -bond * np.sin(half), bond * np.sin(half)
    h[0, 3] = h[1, 3] = bond * np.cos(half)
    if s_depth is not None:
        h[4, 4] = -s_depth
        h[0, 4] = h[1, 4] = s_coupling
    return np.triu(h) + np.triu(h, 1).T


def pair_metal_weight(depth, coupling):
    return 0.5 * (1.0 - depth / np.sqrt(depth**2 + 4.0 * coupling**2))


def chloride_slope_formula(depth, bond, angle_deg):
    half = np.radians(angle_deg) / 2.0
    symmetric = pair_metal_weight(depth, np.sqrt(2) * bond * np.cos(half))
    antisym = pair_metal_weight(depth, np.sqrt(2) * bond * np.sin(half))
    return 2.0 * (symmetric - antisym)


# ---- tests over many parameter sets, including x above the metal level ----
rng = np.random.default_rng(7)
for _ in range(60):
    depth, beta = rng.uniform(-5, 8), rng.uniform(-4, -1)
    w_s, w_x, gap = weights(depth, beta)
    expected = {2: 2.0 * w_s, 4: -2.0 * w_x}
    h0 = bridge_matrix(depth, beta, 0.0)
    repulsion = rng.uniform(0, 12, 3)
    repulsion[2] = repulsion[0]
    t_cross = crossing_coupling(depth, beta)
    for electrons in (2, 4):
        def energy(t):
            return orbital_sum(bridge_matrix(depth, beta, t), electrons)

        # first-order law against diagonalization
        assert abs(slope(energy) - expected[electrons]) < 1e-7
        # bond order read from the eigenvectors
        bond_order = 2.0 * density(h0, electrons)[0, 2]
        assert abs(2.0 * bond_order - expected[electrons]) < 1e-10
        # second-order coefficient, common to both electron counts
        d = 1e-3
        curvature = (energy(d) - 2 * energy(0.0) + energy(-d)) / d**2
        assert abs(curvature + 4.0 * w_s * w_x / gap) < 1e-5
        # signs at finite coupling, up to the level crossing
        for fraction in (0.1, 0.5, 0.95):
            change = energy(-fraction * t_cross) - energy(0.0)
            assert change < 0 if electrons == 2 else change > 0
        # many-electron code reduces to orbital filling without repulsion
        mean = np.diag(density(h0, electrons))
        free = many_electron_energy(h0, electrons, np.zeros(3), mean)
        assert abs(free - energy(0.0)) < 1e-9
        # first-order signs survive on-site repulsion
        ci_slope = slope(lambda t: many_electron_energy(
            bridge_matrix(depth, beta, t), electrons, repulsion, mean))
        assert ci_slope > 1e-6 if electrons == 2 else ci_slope < -1e-6
    # the middle and upper orbitals meet at the predicted coupling
    levels = np.linalg.eigvalsh(bridge_matrix(depth, beta, -t_cross))
    assert abs(levels[2] - levels[1]) < 1e-9

for angle in (65.0, 80.0, 90.0, 100.0, 130.0):
    numeric = slope(lambda t: orbital_sum(
        chloride_matrix(6.0, -3.5, angle, t), 4))
    assert abs(numeric - chloride_slope_formula(6.0, -3.5, angle)) < 1e-7
    if angle < 90:
        assert numeric > 0
    if angle > 90:
        assert numeric < 0

# ---- worked example ----
t = -0.4
metal_overlap = 0.03
repulsion = np.array([6.0, 10.0, 6.0])
overlap_matrix = np.eye(3)
overlap_matrix[0, 2] = overlap_matrix[2, 0] = metal_overlap
print(f"metal-metal coupling t = {t:.2f} eV")
print(f"repulsion: metal {repulsion[0]:.1f}, bridge {repulsion[1]:.1f} eV")
print(f"metal-metal overlap used for sizing = {metal_overlap:.3f}")

examples = (("methyl", 4.0, -3.0, 2), ("chloride", 6.0, -2.5, 4))
for name, depth, beta, electrons in examples:
    w_s, w_x, gap = weights(depth, beta)
    h0 = bridge_matrix(depth, beta, 0.0)
    ht = bridge_matrix(depth, beta, t)
    levels = np.linalg.eigvalsh(h0)
    first = 2.0 * t * w_s if electrons == 2 else -2.0 * t * w_x
    second = -2.0 * t**2 * w_s * w_x / gap
    full = orbital_sum(ht, electrons) - orbital_sum(h0, electrons)
    assert abs(full - first - second) < 0.1 * abs(second)
    rho = density(h0, electrons)
    metal_electrons = 2.0 * (rho[0, 0] + rho[2, 2])
    mean = np.diag(rho)
    correlated = (many_electron_energy(ht, electrons, repulsion, mean)
                  - many_electron_energy(h0, electrons, repulsion, mean))

    def overlap_energy(scale):
        s = np.eye(3) + scale * (overlap_matrix - np.eye(3))
        return orbital_sum(bridge_matrix(depth, beta, scale * t),
                           electrons, s)

    with_overlap_first = first - 2.0 * w_s * levels[0] * metal_overlap
    assert abs(slope(overlap_energy) - with_overlap_first) < 1e-6
    with_overlap = overlap_energy(1.0) - overlap_energy(0.0)

    print(f"{name}: D = {depth:.1f} eV, beta = {beta:.1f} eV, "
          f"{electrons} electrons")
    print(f"  G = {gap:.4f} eV")
    print(f"  levels at t=0: {levels[0]:.4f}, {levels[1] + 0.0:.4f}, "
          f"{levels[2]:.4f} eV".replace("-0.0000", "0.0000"))
    print(f"  weights w_s = {w_s:.4f}, w_x = {w_x:.4f}")
    print(f"  metal-metal bond order = {2.0 * rho[0, 2]:.4f}")
    print(f"  electrons in metal hybrids = {metal_electrons:.4f}")
    print(f"  first-order change = {first:.4f} eV")
    print(f"  first-order change = {first * KJ_PER_MOL:.1f} kJ/mol")
    print(f"  second-order term = {second:.4f} eV")
    print(f"  change by diagonalization = {full:.4f} eV")
    print(f"  change with on-site repulsion = {correlated:.4f} eV")
    print(f"  first order with overlap = {with_overlap_first:.4f} eV")
    print(f"  diagonalized with overlap = {with_overlap:.4f} eV")
    if electrons == 2:
        limit = abs(t) / abs(levels[0])
        print(f"  overlap that cancels stabilisation = {limit:.4f}")
    else:
        t_cross = crossing_coupling(depth, beta)
        assert abs(t) < t_cross
        print(f"  level crossing at |t| = {t_cross:.4f} eV")

# ---- chloride with both in-plane p orbitals, then with 3s as well ----
depth, beta = examples[1][1:3]
bond = np.sqrt(2.0) * beta
print(f"chloride with two p orbitals: bond coupling {bond:.4f} eV")
for angle in (80.0, 90.0, 100.0):
    first = t * chloride_slope_formula(depth, bond, angle)
    full = (orbital_sum(chloride_matrix(depth, bond, angle, t), 4)
            - orbital_sum(chloride_matrix(depth, bond, angle, 0.0), 4))
    first_text = f"{round(first, 4) + 0.0:.4f}"
    print(f"  {angle:.0f} deg: first order {first_text}, "
          f"diagonalized {full:.4f} eV")
rho = density(chloride_matrix(depth, bond, 90.0, 0.0), 4)
print(f"  electrons in metal hybrids, 90 deg = "
      f"{2.0 * (rho[0, 0] + rho[1, 1]):.4f}")

s_depth, s_coupling = depth + 10.0, -2.5


def slope_with_3s(angle):
    return slope(lambda c: orbital_sum(chloride_matrix(
        depth, bond, angle, c, s_depth, s_coupling), 6))


crossover = brentq(slope_with_3s, 60.0, 170.0, xtol=1e-6)
print(f"  3s level {-s_depth:.1f} eV, 3s coupling {s_coupling:.1f} eV")
print(f"  first order with 3s, 90 deg = {t * slope_with_3s(90.0):.4f} eV")
print(f"  first-order sign changes with 3s at {crossover:.2f} deg")

temperature = 400.0
thermal = const.k * temperature / const.e
print(f"thermal energy at {temperature:.0f} K = {thermal:.4f} eV")
print("finished without a failed check")
```

Output:

```
metal-metal coupling t = -0.40 eV
repulsion: metal 6.0, bridge 10.0 eV
metal-metal overlap used for sizing = 0.030
methyl: D = 4.0 eV, beta = -3.0 eV, 2 electrons
  G = 9.3808 eV
  levels at t=0: -6.6904, 0.0000, 2.6904 eV
  weights w_s = 0.2868, w_x = 0.7132
  metal-metal bond order = 0.2868
  electrons in metal hybrids = 0.5736
  first-order change = -0.2294 eV
  first-order change = -22.1 kJ/mol
  second-order term = -0.0070 eV
  change by diagonalization = -0.2365 eV
  change with on-site repulsion = -0.2568 eV
  first order with overlap = -0.1143 eV
  diagonalized with overlap = -0.1150 eV
  overlap that cancels stabilisation = 0.0598
chloride: D = 6.0 eV, beta = -2.5 eV, 4 electrons
  G = 9.2736 eV
  levels at t=0: -7.6368, 0.0000, 1.6368 eV
  weights w_s = 0.1765, w_x = 0.8235
  metal-metal bond order = -0.8235
  electrons in metal hybrids = 2.3530
  first-order change = 0.6588 eV
  first-order change = 63.6 kJ/mol
  second-order term = -0.0050 eV
  change by diagonalization = 0.6536 eV
  change with on-site repulsion = 0.3167 eV
  first order with overlap = 0.7397 eV
  diagonalized with overlap = 0.7638 eV
  level crossing at |t| = 0.9051 eV
chloride with two p orbitals: bond coupling -3.5355 eV
  80 deg: first order -0.0263, diagonalized -0.0362 eV
  90 deg: first order 0.0000, diagonalized -0.0100 eV
  100 deg: first order 0.0263, diagonalized 0.0163 eV
  electrons in metal hybrids, 90 deg = 0.7060
  3s level -16.0 eV, 3s coupling -2.5 eV
  first order with 3s, 90 deg = -0.0048 eV
  first-order sign changes with 3s at 91.93 deg
thermal energy at 400 K = 0.0345 eV
finished without a failed check
```
